# Why LDA dissociates LiF and NaCl into fractionally charged atoms

**Question.** When LiF or NaCl is pulled apart, two neutral atoms should remain. Why does an approximate density functional leave fractional charges on them instead, how can this be foreseen from the neutral atoms, and how large is the charge in the local density approximation (LDA)?

**Answer.** The cause lies in the energy of an atom between integer electron numbers. There the correct energy is a straight line, while the LDA energy sags below the straight line that joins its own values at the integers. Two distant atoms can both enter the sagging region by sharing one electron.

### How a molecule reaches fractional atoms

Let M be the alkali atom and X the halogen, at distance $R$, and let $q$ be the number of electrons moved from M to X. Hartree atomic units are used. The alkali valence electron has the spin that is missing in the halogen $p$ shell. The hole is in $p_z$, along the bond axis, and $p_x$, $p_y$ stay filled. In a single determinant, transfer occurs through one shared orbital,

$$\phi=\sqrt{1-q}\,\phi_M+\sqrt{q}\,\phi_X .$$

At large $R$ the product $\phi_M\phi_X$ vanishes everywhere, so

$$|\phi|^2=(1-q)|\phi_M|^2+q|\phi_X|^2 .$$

The kinetic energy splits in the same way. A semilocal exchange-correlation energy is an integral over space of a function of the local density and its derivatives, so it splits into a part near M and a part near X. The functional therefore sees two separate atoms with fractional occupations, although every orbital of the molecule holds 0 or 1 electron:

$$E(q)=E_M(N_M-q)+E_X(N_X+q)-\frac{q^2}{R}. \tag{1}$$

The last term is the classical attraction of the mean charges $+q$ and $-q$. Smaller multipole and polarization terms are neglected.

### What the correct energy does

In the true many-electron problem the same mean charge arises from

$$|\Psi\rangle=\sqrt{1-q}\,|M\,X\rangle+\sqrt{q}\,|M^+X^-\rangle .$$

At large $R$ the Hamiltonian does not couple these two states, because an electron would have to cross the empty region. The energy is thus the weighted mean. With $I_M=E_M(N_M-1)-E_M(N_M)$ and $A_X=E_X(N_X)-E_X(N_X+1)$, the ionic state lies $I_M-A_X-1/R$ above the neutral one, and

$$E_{\rm true}(q)-E_{\rm true}(0)=q\left(I_M-A_X-\frac1R\right). \tag{2}$$

The attraction enters as $q/R$, not $q^2/R$: with probability $q$ both atoms carry a full charge. A linear function on $0\le q\le1$ has its minimum at an end, unless its slope is zero. If $I_M>A_X$, that end is $q=0$ for all $R>R_c=1/(I_M-A_X)$. Fractional charges bring no gain.

### Why the LDA energy sags

Give a frontier orbital with density $n$ the occupation $f$, and let $\rho_0$ be the density of the other electrons. The Hartree energy of $\rho_0+fn$ contains

$$\frac{f^2}{2}J,\qquad J=\iint\frac{n(\mathbf r)\,n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r',$$

a repulsion of the orbital with itself. Exchange should cancel it at every $f$. LDA exchange is $-C\int\rho_\sigma^{4/3}d\mathbf r$ for each spin $\sigma$, with $C>0$, and has a different dependence on $f$. Two frozen-orbital limits show this:

- Where $n$ dominates the density of its spin, exchange varies as $-f^{4/3}$.
- Where the other electrons of the same spin, with density $\rho_{0\sigma}$, dominate, the expansion $(\rho_{0\sigma}+fn)^{4/3}\approx\rho_{0\sigma}^{4/3}+\frac43\rho_{0\sigma}^{1/3}fn$ makes the leading change linear in $f$.

Suppose, as a model, that the cancellation is right at $f=0$ and $f=1$. The remaining error is then

$$S(f)=\frac J2\left(f^2-f^{4/3}\right)\quad\text{or}\quad S(f)=\frac J2\left(f^2-f\right).$$

Both are negative for $0<f<1$, because $f^2$ is smaller than $f^{4/3}$ and $f$ there. An approximation can thus be good at integers and too low between them. These frozen-orbital forms give the sign of the sag, not a reliable size: for F and Cl the second form at $f=\frac12$ is 1.6 to 2 times the self-consistent LDA sag.

Hartree–Fock theory provides a contrast. Its energy is $\sum_i f_ih_i+\frac12\sum_{ij}f_if_j(J_{ij}-K_{ij})$, where $h_i$ is the one-electron energy and the exchange integral $K_{ij}$ is zero for opposite spins. The term $i=j$ vanishes because $J_{ii}=K_{ii}$. With one fractional occupation, the energy for fixed orbitals is linear in $f$. Minimizing over the orbitals gives the lower envelope of straight lines, which is concave: it lies on or above its chord.

### The criterion from frontier levels

To find the slope of (1), write the energy of one atom as a functional of its orbitals and occupations, with $\rho=\sum_if_i|\phi_i|^2$ and kinetic energy $\sum_if_i\langle\phi_i|-\tfrac12\nabla^2|\phi_i\rangle$. When $f_i$ changes, two things happen.

The explicit change, at fixed orbitals, is

$$\langle\phi_i|-\tfrac12\nabla^2+v_s|\phi_i\rangle=\varepsilon_i,$$

where $v_s$, the Kohn–Sham potential for the spin of $\phi_i$, is the derivative of the remaining energy with respect to that spin density.

The orbitals also relax. With $h=-\frac12\nabla^2+v_s$ and $h\phi_j=\varepsilon_j\phi_j$, this contributes

$$\sum_jf_j\big(\langle\delta\phi_j|h|\phi_j\rangle+\langle\phi_j|h|\delta\phi_j\rangle\big)=\sum_jf_j\varepsilon_j\,\delta\langle\phi_j|\phi_j\rangle=0,$$

since the orbitals stay normalized. Hence $\partial E/\partial f_i=\varepsilon_i$, which is Janak's theorem.

The halogen occupation is $q$ and the alkali occupation is $1-q$, whose derivative is $-1$. For $R\to\infty$,

$$\frac{dE}{dq}=g(q)=\varepsilon_X(q)-\varepsilon_M(1-q). \tag{3}$$

In LDA the slope has no jump as the empty level begins to fill, so its initial value follows from the neutral atoms:

$$g(0)=\varepsilon_{\rm LUMO}(X)-\varepsilon_{\rm HOMO}(M). \tag{4}$$

**If the empty halogen level lies below the occupied alkali level, $g(0)<0$ and the neutral atoms are unstable.** Charge flows until the levels meet,

$$\varepsilon_X(q^*)=\varepsilon_M(1-q^*), \tag{5}$$

which is a minimum if $g'(q^*)>0$. If $g$ stayed negative all the way to $q=1$, the flow would continue to full ions. The criterion is sufficient for failure. It is also necessary if $E(q)$ is convex, because a slope that starts positive then stays positive.

A simple estimate follows if $g$ is taken as linear. Put $D=-g(0)$ and $\Delta=I_M-A_X$, with both energies from LDA at integer charge. The integral of $g$ from 0 to 1 must equal $\Delta$, so

$$g(q)=-D+2(D+\Delta)q,$$

whose integral is $-D+(D+\Delta)=\Delta$. Setting $g=0$, and then integrating up to that point, gives

$$q^*\approx\frac{D}{2(D+\Delta)},\qquad E(q^*)-E(0)\approx-Dq^*+(D+\Delta)q^{*2}=-\frac{D^2}{4(D+\Delta)}. \tag{6}$$

For $D>0$ and $\Delta>0$ the estimated charge is below one half. The correct order of the integer states limits the transfer but does not prevent it.

### The charge in LiF

The atoms were computed with spin-polarized LDA (Slater exchange, VWN correlation), without relativity, in finite Gaussian bases (def2-TZVP for the alkali atom, aug-cc-pVTZ without $f$ functions for the halogen). The third decimal of the levels and energies depends on this choice. The neutral atoms give

$$\varepsilon_{\rm HOMO}({\rm Li})=-0.1162,\qquad\varepsilon_{\rm LUMO}({\rm F})=-0.3787\ \text{hartree},$$

so $g(0)=-0.3787+0.1162=-0.2625$ hartree. The neutral limit is unstable. Yet the integer energies have the right order: $I-A=0.2011-0.1525=0.0486$ hartree. The sag explains how both can hold. The fluorine level lies 0.226 hartree below $-A$, and the lithium level lies 0.085 hartree above $-I$.

Along the transfer, in hartree:

| $q$ | $E(q)-E(0)$ | Li level | F level |
|---|---|---|---|
| 0.0 | 0.0000 | −0.1162 | −0.3787 |
| 0.2 | −0.0393 | −0.1517 | −0.2829 |
| 0.4 | −0.0527 | −0.1875 | −0.1907 |
| 0.6 | −0.0410 | −0.2223 | −0.1037 |
| 0.8 | −0.0060 | −0.2524 | −0.0232 |
| 1.0 | 0.0486 | −0.2392 | 0.0503 |

The gap $g$ is $-0.0032$ at $q=0.4$ and $+0.1186$ at $q=0.6$. Linear interpolation puts its zero at $0.4+0.2\times0.0032/0.1218=0.405$. Self-consistent calculations at the crossing confirm this: **the residual charges are about $+0.4$ on Li and $-0.4$ on F** (0.405 in the basis used; the last digit depends on the basis). The energy is 0.0527 hartree (1.43 eV) below that of the neutral LDA atoms. A larger basis (uncontracted on Li, aug-cc-pVQZ with $f$ functions on F) gives $g(0)=-0.2600$ and $I-A=0.0495$ hartree, a charge of 0.403 and an energy lowering of 0.0519 hartree (1.41 eV). Locating the minimum from total energies, without the levels, gives the same charge. Estimate (6) gives $0.2625/(2\times0.3111)=0.42$.

The lithium level does not fall all the way: it is higher at $q=1$, where the 2s orbital is empty, than at $q=0.8$. The $f^{4/3}$ model suggests why. Its contribution to the level is $S'(f)=J(f-\frac23f^{1/3})$, which decreases with $f$ until $f=(2/9)^{3/2}\approx0.10$. Convexity can therefore fail near an empty orbital, although $g$ increases between all the sampled charges here.

The full anion has a positive LDA level, $+0.0503$ hartree, so its extra electron is held by the finite basis. The values of $A$, $\Delta$ and estimate (6) inherit this limitation. At the balance point the common level is $-0.188$ hartree, and the electron is bound.

### A whole molecule and a control

At finite distance, (1) changes condition (5) to $g(q)=2q/R$. Near the minimum $g(q)\approx0.6267\,(q-0.4051)$ hartree, where the first number is the computed curvature. At $R=40$ bohr, $2/R=0.05$, and

$$q\approx\frac{0.6267\times0.4051}{0.6267-0.05}=0.440 .$$

An LDA calculation of the entire LiF molecule at this distance, with integer orbital occupations, also gives 0.440. Its energy agrees with the prediction from the separate atoms, $-0.0572$ hartree relative to neutral atoms. Straight lines between the LDA integer energies would instead give neutral atoms beyond $R_c=1/0.0486\approx21$ bohr. In the larger basis the charge predicted from the atoms is 0.438 and $R_c\approx20$ bohr.

Hartree–Fock atoms give $g(0)=0.0336+0.1963=0.2299$ hartree in the basis used. The empty fluorine level is positive, so its value is set by the finite basis: more diffuse functions lower it toward zero, and $g(0)$ toward 0.196 hartree, which is still positive. The energy rises by 0.1009 hartree at $q=0.5$ and by 0.1510 at $q=1$. The value at $q=0.5$ also depends on the basis: with more diffuse functions fluorine lets the half electron go, and the rise falls toward about 0.098 hartree, the cost on the lithium side alone. Either way the midpoint lies above half the final value, as concavity requires, and the neutral atoms win. Hartree–Fock omits correlation, so this is a control on the mechanism, not a reference for the true energies.

### NaCl

For NaCl, $g(0)=-0.3068+0.1135=-0.1933$ hartree from the rounded levels, while $I-A=0.0505$ hartree. The level of the full Cl anion is slightly positive, $+0.0042$ hartree, so this $I-A$ carries the same finite-basis limitation as for LiF. **The levels meet at a residual charge of about 0.38**, with an energy 0.0370 hartree (1.01 eV) below the neutral LDA atoms. A larger basis (uncontracted on Na, aug-cc-pVQZ with $f$ functions on Cl) leaves the charge at 0.38 and gives $g(0)=-0.1906$, $I-A=0.0528$ and an energy lowering of 0.0363 hartree (0.99 eV).

One feature needs care. In neutral Cl the empty $p_z$ level lies a few millihartree below the filled $p_x$ level of the same spin (0.006 hartree in the basis and grid used here, less with $f$ functions and a finer grid). By Janak's theorem, moving a little charge from $p_x$ to $p_z$ would lower the LDA energy, so the integer configuration used here is not the lowest one if fractional $p$ occupations are allowed. The difference is small beside 0.193 hartree. This suggests, but does not prove, that the instability would survive such a rearrangement. The same order of levels is found near the balance point, in Cl and also in F (about 0.004 and 0.002 hartree with $f$ functions and a finer grid). The charges quoted for NaCl and for LiF both belong to the configuration with $p_x$ and $p_y$ filled.

The numerical check compares the slopes with the frontier levels and the stretched LiF molecule with its separate atoms.

## Table of computed values

```
LiF: LDA, separated atoms
  HOMO of neutral alkali atom        -0.1162 hartree
  LUMO (p_z) of neutral halogen      -0.3787 hartree
  filled p_x level, same spin        -0.3806 hartree
  initial slope g(0)                 -0.2625 hartree
  I(alkali) from energies             0.2011 hartree
  A(halogen) from energies            0.1525 hartree
  I - A                               0.0486 hartree
  frontier level of full anion        0.0503 hartree
  residual charge, equal levels       0.4051 e
  residual charge, energy minimum     0.4052 e
  residual charge, parabola           0.4219 e
  common level at the balance        -0.1884 hartree
  curvature at the balance            0.6267 hartree/e^2
  energy relative to neutral atoms   -0.0527 hartree = -1.43 eV
  same, parabola                     -0.0554 hartree
LiF table: q (e), E(q)-E(0), Li level, F level (hartree)
   0.0    0.0000   -0.1162   -0.3787
   0.2   -0.0393   -0.1517   -0.2829
   0.4   -0.0527   -0.1875   -0.1907
   0.6   -0.0410   -0.2223   -0.1037
   0.8   -0.0060   -0.2524   -0.0232
   1.0    0.0486   -0.2392    0.0503
  at balance: dE_F/dq -0.1885, -dE_Li/dq -0.1884 hartree
  initial slope from energies        -0.2625 hartree
LiF molecule at R = 40 bohr, LDA
  starting charge of the search       0.4000 e
  charge predicted from atoms         0.4403 e
  charge found in the molecule        0.4403 e
  energy vs neutral, predicted       -0.0572 hartree
  energy vs neutral, molecule        -0.0572 hartree
  ionic-neutral crossing 1/(I-A)       20.59 bohr
LiF control: Hartree-Fock, separated atoms
  Li HOMO, F LUMO (p_z)              -0.1963    0.0336 hartree
  initial slope g(0)                  0.2299 hartree
  E(q)-E(0) at q = 0.5 and 1          0.1009    0.1510 hartree
NaCl: LDA, separated atoms
  HOMO of neutral alkali atom        -0.1135 hartree
  LUMO (p_z) of neutral halogen      -0.3068 hartree
  filled p_x level, same spin        -0.3009 hartree
  initial slope g(0)                 -0.1932 hartree
  I(alkali) from energies             0.1965 hartree
  A(halogen) from energies            0.1460 hartree
  I - A                               0.0505 hartree
  frontier level of full anion        0.0042 hartree
  residual charge, equal levels       0.3847 e
  residual charge, energy minimum     0.3847 e
  residual charge, parabola           0.3964 e
  common level at the balance        -0.1800 hartree
  curvature at the balance            0.4945 hartree/e^2
  energy relative to neutral atoms   -0.0370 hartree = -1.01 eV
  same, parabola                     -0.0383 hartree
```
